# When Sound from a Cascade's Periodic Image Reaches the Source: verification in Python

```python
# RESULT UNDER TEST: in a cubic periodic silicon cell with <100> edges,
# sound from the nearest image of a cascade reaches the source at t = L/c.
#   L = a*(N/8)**(1/3)  cell edge, N atoms, a = cubic lattice constant
#   c = longitudinal sound speed along [100]
#   s = width of a Gaussian hot spot that exerts a sudden, lasting pressure
# Units: nm, ps, GPa, g/cm^3; hence 1 nm/ps = 1 km/s and
# GPa/(g/cm^3) = (km/s)^2. Material parameters are rough typical values.
import numpy as np
from scipy import constants as const

a = 0.5431
n_atoms = 1_000_000
c_given = 8.4
mass = 28.085 * const.atomic_mass
C11, C12, C44 = 166.0, 64.0, 80.0
s = 1.5
recoil_eV = 1000.0
gruneisen = 0.5
diffusivity_cm2_s = 0.8
softening_per_K = 1.0e-4
hot_K, room_K = 1000.0, 300.0
eV = const.e
kB_eV = const.k / const.e

# Count diamond-lattice sites in a block of 3x3x3 cubes (unit a/4).
sites = 0
for i in range(-8, 9):
    for j in range(-8, 9):
        for k in range(-8, 9):
            corner = (2 * (j + k), 2 * (i + k), 2 * (i + j))
            for shift in (0, 1):
                if all(0 <= x + shift < 12 for x in corner):
                    sites += 1
atoms_per_cube = sites / 27
assert atoms_per_cube == 8

L = a * (n_atoms / 8) ** (1 / 3)
t_arrival = L / c_given
t_faces = L / (2 * c_given)
assert abs(t_arrival - 3.2) < 0.05
density = atoms_per_cube * mass / (a * 1e-9) ** 3 / 1000


def stiffness(vectors, c11, c12, c44):
    """Elastic wave matrix for each wavevector of a cubic crystal."""
    matrix = (c12 + c44) * vectors[:, :, None] * vectors[:, None, :]
    square = np.sum(vectors**2, axis=1)
    for axis in range(3):
        matrix[:, axis, axis] = (c44 * square
                                 + (c11 - c44) * vectors[:, axis] ** 2)
    return matrix


# Sound speeds along the directions of the nearest three kinds of image.
directions = np.array([[1, 0, 0], [1, 1, 0], [1, 1, 1]], float)
lengths = np.linalg.norm(directions, axis=1)
unit = directions / lengths[:, None]
speeds = np.sqrt(np.linalg.eigvalsh(stiffness(unit, C11, C12, C44))[:, -1]
                 / density)
c_elastic = speeds[0]
image_times = L * lengths / speeds
assert abs(c_elastic / c_given - 1) < 0.01

# No direction is fast enough for a farther image to arrive first.
rng = np.random.default_rng(4)
scan = rng.normal(size=(20000, 3))
scan /= np.linalg.norm(scan, axis=1)[:, None]
scan = np.vstack([scan, unit])
v_max = np.sqrt(np.linalg.eigvalsh(stiffness(scan, C11, C12, C44))[:, -1].max()
                / density)
assert np.sqrt(2) * c_elastic > v_max


def source_dilatation(edge, times, c11, c12, c44):
    """Dilatation at the spot centre, in units of p0/c11, by mode sum."""
    k_cut = 6.0 / s
    n_max = int(k_cut * edge / (2 * np.pi)) + 1
    grid = np.arange(n_max + 1)
    n = np.array(np.meshgrid(grid, grid, grid, indexing="ij")).reshape(3, -1).T
    k = 2 * np.pi * n / edge
    k2 = np.sum(k**2, axis=1)
    keep = (k2 > 0) & (k2 <= k_cut**2)
    n, k, k2 = n[keep], k[keep], k2[keep]
    # One octant suffices; each nonzero component stands for two signs.
    copies = 2.0 ** np.count_nonzero(n, axis=1)
    values, modes = np.linalg.eigh(stiffness(k, c11, c12, c44))
    omega = np.sqrt(values / density)
    overlap = np.einsum("ni,nim->nm", k, modes) ** 2
    spot = (2 * np.pi) ** 1.5 * s**3 * np.exp(-k2 * s**2 / 2) / edge**3
    weight = (copies * spot)[:, None] * overlap * c11 / values
    return np.array([np.sum(weight * (1 - np.cos(omega * t))) for t in times])


def echo(c11, c12, c44):
    """Influence of images at L: cell of edge L minus cell of edge 2L."""
    times = np.arange(0, 3.7, 0.01)
    signal = (source_dilatation(L, times, c11, c12, c44)
              - source_dilatation(2 * L, times, c11, c12, c44))
    low = int(np.argmin(signal))
    high = low + int(np.flatnonzero(signal[low:] > 0)[0])
    y0, y1 = signal[high - 1], signal[high]
    crossing = times[high - 1] - y0 * (times[high] - times[high - 1]) / (y1 - y0)
    return times, signal, times[low], -signal[low], crossing


# Isotropic solid: tests the closed pulse formula.
_, _, iso_peak_time, iso_peak, iso_crossing = echo(C11, C11 - 2 * C44, C44)
iso_formula = 3 * s * np.exp(-0.5) / L
assert abs(iso_crossing * c_elastic / L - 1) < 0.003
assert abs(iso_peak / iso_formula - 1) < 0.01
assert abs(iso_peak_time - (L - s) / c_elastic) < 0.015  # time grid 0.01 ps

# Cubic silicon: the pulse may be distorted by a fraction of its own width,
# so the arrival is required to agree within half of s/c.
times, signal, peak_time, peak, crossing = echo(C11, C12, C44)
assert abs(crossing - L / c_elastic) < 0.5 * s / c_elastic
early = times < (L - 6 * s) / c_elastic
assert np.max(np.abs(signal[early])) < 1e-4 * peak
notice_time = times[np.flatnonzero(np.abs(signal) > 0.01 * peak)[0]]
assert notice_time < peak_time < crossing

# Chain of (100) planes with nearest-plane springs: lattice dispersion.
planes = int(round(4 * L / a))
tau = np.arange(0, 1.1, 0.0005)  # time in units of L/c


def chain_response(count):
    q_half = np.pi * np.arange(count) / count
    omega_tau = 2 * planes * np.sin(q_half)
    return np.array([np.mean(np.cos(omega_tau * t)) for t in tau])


chain_echo = chain_response(planes) - chain_response(2 * planes)
chain_peak = tau[np.argmax(chain_echo)]
precursor = np.max(np.abs(chain_echo[tau < 0.9])) / np.max(chain_echo)
assert precursor < 1e-5
assert 1.0 < chain_peak < 1.03

# Sizes of the energy, strain and neglected effects.
spot_volume = (2 * np.pi) ** 1.5 * s**3
atom_volume = a**3 / 8
spot_K = recoil_eV * atom_volume / spot_volume / (3 * kB_eV)
pressure = gruneisen * recoil_eV * eV / (spot_volume * 1e-27) / 1e9
strain = pressure / C11
bulk_modulus = (C11 + 2 * C12) / 3
echo_pressure = bulk_modulus * strain * peak
echo_meV = echo_pressure * 1e9 * atom_volume * 1e-27 / eV * 1000
cell_heating = recoil_eV / (3 * n_atoms * kB_eV)
recoil_speed = np.sqrt(2 * recoil_eV * eV / mass) / 1000
sonic_eV = 0.5 * mass * (c_given * 1000) ** 2 / eV
diffusion_time = L**2 / (6 * diffusivity_cm2_s * 100)
hot_time = t_arrival / np.sqrt(1 - softening_per_K * (hot_K - room_K))
needed_atoms = 8 * (c_given * 10 / a) ** 3
assert strain < 0.05
assert recoil_speed > c_given
assert L / diffusion_time > v_max

print(f"Lattice constant: {a:.4f} nm")
print(f"Atoms in cell: {n_atoms}; per cube: {atoms_per_cube:.0f}")
print(f"Cell edge L: {L:.2f} nm")
print(f"Given sound speed c: {c_given:.1f} km/s")
print(f"Waves meet at cell faces, L/(2c): {t_faces:.2f} ps")
print(f"Image sound reaches source, L/c: {t_arrival:.2f} ps")
print(f"Atoms needed for L/c = 10 ps: {needed_atoms:.2e}")
print(f"Rough C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Density from lattice and mass: {density:.3f} g/cm^3")
for name, v, t in zip(("100", "110", "111"), speeds, image_times):
    print(f"[{name}] speed: {v:.2f} km/s; image arrival: {t:.2f} ps")
print(f"Largest sound speed, all directions: {v_max:.2f} km/s")
print(f"Hot-spot width s: {s:.1f} nm; s/c: {s / c_elastic:.2f} ps")
print(f"Isotropic zero crossing, mode sum: {iso_crossing:.3f} ps")
print(f"Elastic L/c for comparison: {L / c_elastic:.3f} ps")
print(f"Isotropic echo peak, mode sum: {iso_peak:.4f} of p0/C11")
print(f"Isotropic echo peak, formula: {iso_formula:.4f} of p0/C11")
print(f"Silicon echo at 1% of first compression: {notice_time:.2f} ps")
print(f"Silicon echo first compression, time: {peak_time:.2f} ps")
print(f"Silicon echo zero crossing: {crossing:.3f} ps")
print(f"Silicon echo first compression, size: {peak:.4f} of p0/C11")
print(f"Planes in chain: {planes}")
print(f"Chain echo peak time: {chain_peak:.3f} L/c")
print(f"Chain precursor before 0.9 L/c: {precursor:.1e} of peak")
print(f"Recoil energy: {recoil_eV:.0f} eV")
print(f"Rough Grueneisen parameter: {gruneisen:.1f}")
print(f"Hot-spot central temperature rise: {spot_K:.0f} K")
print(f"Hot-spot pressure p0: {pressure:.2f} GPa")
print(f"Strain scale p0/C11: {100 * strain:.2f} %")
print(f"Bulk modulus: {bulk_modulus:.0f} GPa")
print(f"Pressure of first echo compression: {1000 * echo_pressure:.0f} MPa")
print(f"That pressure times atomic volume: {echo_meV:.1f} meV")
print(f"kT at {room_K:.0f} K: {1000 * kB_eV * room_K:.1f} meV")
print(f"Mean heating of whole cell: {cell_heating:.2f} K")
print(f"Initial recoil speed: {recoil_speed:.1f} km/s")
print(f"Unslowed recoil would cross L in: {L / recoil_speed:.2f} ps")
print(f"Si atom moves at sound speed at: {sonic_eV:.1f} eV")
print(f"Rough bulk heat diffusivity: {diffusivity_cm2_s:.1f} cm^2/s")
print(f"Diffusion estimate L^2/(6D): {diffusion_time:.2f} ps")
print(f"Speed implied by diffusion: {L / diffusion_time:.1f} km/s")
print(f"Rough softening of C11: {softening_per_K:.1e} per K")
print(f"L/c with softening at {hot_K:.0f} K: {hot_time:.2f} ps")
print("finished without a failed check")
```

Output:

```
Lattice constant: 0.5431 nm
Atoms in cell: 1000000; per cube: 8
Cell edge L: 27.15 nm
Given sound speed c: 8.4 km/s
Waves meet at cell faces, L/(2c): 1.62 ps
Image sound reaches source, L/c: 3.23 ps
Atoms needed for L/c = 10 ps: 2.96e+07
Rough C11, C12, C44: 166, 64, 80 GPa
Density from lattice and mass: 2.329 g/cm^3
[100] speed: 8.44 km/s; image arrival: 3.22 ps
[110] speed: 9.15 km/s; image arrival: 4.20 ps
[111] speed: 9.37 km/s; image arrival: 5.02 ps
Largest sound speed, all directions: 9.37 km/s
Hot-spot width s: 1.5 nm; s/c: 0.18 ps
Isotropic zero crossing, mode sum: 3.216 ps
Elastic L/c for comparison: 3.216 ps
Isotropic echo peak, mode sum: 0.1005 of p0/C11
Isotropic echo peak, formula: 0.1005 of p0/C11
Silicon echo at 1% of first compression: 2.58 ps
Silicon echo first compression, time: 3.03 ps
Silicon echo zero crossing: 3.199 ps
Silicon echo first compression, size: 0.0488 of p0/C11
Planes in chain: 200
Chain echo peak time: 1.015 L/c
Chain precursor before 0.9 L/c: 1.1e-06 of peak
Recoil energy: 1000 eV
Rough Grueneisen parameter: 0.5
Hot-spot central temperature rise: 1457 K
Hot-spot pressure p0: 1.51 GPa
Strain scale p0/C11: 0.91 %
Bulk modulus: 98 GPa
Pressure of first echo compression: 43 MPa
That pressure times atomic volume: 5.4 meV
kT at 300 K: 25.9 meV
Mean heating of whole cell: 3.87 K
Initial recoil speed: 82.9 km/s
Unslowed recoil would cross L in: 0.33 ps
Si atom moves at sound speed at: 10.3 eV
Rough bulk heat diffusivity: 0.8 cm^2/s
Diffusion estimate L^2/(6D): 1.54 ps
Speed implied by diffusion: 17.7 km/s
Rough softening of C11: 1.0e-04 per K
L/c with softening at 1000 K: 3.35 ps
finished without a failed check
```
